# Finding a quantum well's interdiffusion length from its blueshift by bracketing: a program that tests the result

```python
"""Interdiffusion length of a GaAs/AlGaAs quantum well from its PL blueshift.

Result under test: for band edges V = a*x and masses m = m0 + b*x, linear in
the Al fraction x, the blueshift grows strictly with Ld = sqrt(D*t), because
    dE/d(Ld^2) = -2*(a*m0 + b*E) * integral( x' * psi * psi'/m ) > 0.
A permitted blueshift therefore has one Ld, found by bracketing and bisection.
Lengths are in nm, energies in meV, masses in free-electron masses.
z = 0 is the well centre; even ground states are solved on the half-line.
Material parameters are rough illustrative values. The gap slope is a
room-temperature one; low-temperature gap laws are steeper and give a
smaller Ld. The heavy-hole mass slope is steeper than the value along
the usual growth direction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, struve, y1

MEV = 1e-3 * const.e
C = const.hbar**2 / (2 * const.m_e) / MEV * 1e18
COULOMB = const.e**2 / (4 * np.pi * const.epsilon_0) / MEV * 1e9
WIDTH, X0, SHIFT = 8.0, 0.30, 40.0
ANNEAL_TIME, TEMPERATURE = 60.0, 77.0
GAP_SLOPE, OFFSET = 1250.0, 0.65
ELECTRON_MASS, HOLE_MASS = (0.067, 0.083), (0.35, 0.40)
LIGHT_HOLE_MASS = (0.09, 0.06)
PAIR_MASS, DIELECTRIC = 0.05, 12.9
MONOLAYER = 0.283
STEP, BOX = 0.05, 40.0


def make_bands(offset):
    """Each band is (potential slope a, GaAs mass m0, mass slope b)."""
    return ((offset * GAP_SLOPE, *ELECTRON_MASS),
            ((1 - offset) * GAP_SLOPE, *HOLE_MASS))


BANDS = make_bands(OFFSET)


def cells(step=STEP, box=BOX):
    return (np.arange(round(box / step)) + 0.5) * step


def composition(z, length, width=WIDTH):
    if length == 0:
        return np.where(np.abs(z) < width / 2, 0.0, X0)
    return X0 * (1 - 0.5 * (erf((width / 2 - z) / (2 * length))
                            + erf((width / 2 + z) / (2 * length))))


def ground_state(potential, mass, step, vector=False):
    """Lowest even state; psi is normalized to one on the half-line."""
    link = C / (0.5 * (mass[1:] + mass[:-1])) / step**2
    diagonal = potential.astype(float).copy()
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += 2 * C / mass[-1] / step**2
    if not vector:
        return eigh_tridiagonal(diagonal, -link, eigvals_only=True,
                                select='i', select_range=(0, 0))[0]
    energy, psi = eigh_tridiagonal(diagonal, -link, select='i',
                                   select_range=(0, 0))
    psi = psi[:, 0] * np.sign(psi[0, 0]) / np.sqrt(step)
    return energy[0], psi


def level_on(x, band, step, vector=False):
    a, m0, b = band
    return ground_state(a * x, m0 + b * x, step, vector)


def level(length, band, width=WIDTH, step=STEP, box=BOX):
    return level_on(composition(cells(step, box), length, width), band, step)


def abrupt_level(band, width=WIDTH):
    a, m0, b = band
    barrier, mass_barrier = a * X0, m0 + b * X0

    def mismatch(energy):
        k = np.sqrt(m0 * energy / C)
        q = np.sqrt(mass_barrier * max(barrier - energy, 0) / C)
        return (k * np.sin(k * width / 2) / m0
                - q * np.cos(k * width / 2) / mass_barrier)
    top = min(barrier, C * (np.pi / width)**2 / m0)
    return brentq(mismatch, 1e-10, top, xtol=1e-11)


def invert(shift, width=WIDTH, bands=BANDS, step=STEP, box=BOX):
    """Return the interdiffusion length and the number of bisections."""
    start = sum(abrupt_level(band, width) for band in bands)
    limit = X0 * sum(band[0] for band in bands) - start
    if not 0 < shift < limit:
        raise ValueError("blueshift outside the permitted interval")

    def excess(length):
        return sum(level(length, band, width, step, box)
                   for band in bands) - start - shift
    low, high = 0.0, 1.0
    while excess(high) < 0:
        low, high = high, 2 * high
        if high > box / 4:
            raise ValueError("a larger box is needed")
    count = 0
    while high - low > 1e-7:
        middle = 0.5 * (low + high)
        if excess(middle) < 0:
            low = middle
        else:
            high = middle
        count += 1
    return 0.5 * (low + high), count


def energy_slope(length, band):
    """dE/d(Ld^2) from the wavefunction and its flux."""
    a, m0, b = band
    z = cells()
    x = composition(z, length)
    energy, psi = level_on(x, band, STEP, True)
    mass = m0 + b * x
    face = 0.5 * (z[1:] + z[:-1])
    flux = np.diff(psi) / STEP / (0.5 * (mass[1:] + mass[:-1]))
    psi_face = 0.5 * (psi[1:] + psi[:-1])
    gradient = X0 / (2 * length * np.sqrt(np.pi)) * (
        np.exp(-((face - WIDTH / 2) / (2 * length))**2)
        - np.exp(-((face + WIDTH / 2) / (2 * length))**2))
    return (-2 * (a * m0 + b * energy)
            * np.sum(gradient * psi_face * flux) * STEP)


def initial_slope(band):
    """Limit of dE/d(Ld^2) for the abrupt well."""
    a, m0, b = band
    energy = abrupt_level(band)
    k = np.sqrt(m0 * energy / C)
    q = np.sqrt((m0 + b * X0) * (a * X0 - energy) / C)
    angle = k * WIDTH / 2
    norm = (WIDTH / 4 + np.sin(2 * angle) / (4 * k)
            + np.cos(angle)**2 / (2 * q))
    psi_flux = -k * np.sin(angle) * np.cos(angle) / m0 / norm
    return -2 * X0 * (a * m0 + b * energy) * psi_flux


NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
NODES, WEIGHTS = 0.5 * BOX * (NODES + 1), 0.5 * BOX * WEIGHTS
WAVES = (np.arange(100) + 0.5) * np.pi / BOX
COSINES = np.sqrt(2 / BOX) * np.cos(np.outer(WAVES, NODES))
SLOPES = (-np.sqrt(2 / BOX) * WAVES[:, None]
          * np.sin(np.outer(WAVES, NODES)))


def cosine_level(length, band):
    """Independent variational solution in a cosine basis."""
    a, m0, b = band
    x = composition(NODES, length)
    matrix = ((SLOPES * (WEIGHTS * C / (m0 + b * x))) @ SLOPES.T
              + (COSINES * (WEIGHTS * a * x)) @ COSINES.T)
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


def diffuse(square_length, variable=False, step=0.1):
    """Finite-volume diffusion; the mean relative diffusivity scale is one."""
    x = composition(cells(step), 0)
    count = int(np.ceil(square_length / 0.002))
    increment = square_length / count
    for _ in range(count):
        middle = 0.5 * (x[1:] + x[:-1])
        diffusivity = 0.5 + middle / X0 if variable else 1.0
        flow = diffusivity * np.diff(x) * increment / step**2
        x[:-1] += flow
        x[1:] -= flow
    return x


def mean_coulomb(distance, radius):
    """Mean 1/r for an in-plane exp(-rho/radius) pair wavefunction."""
    u = 2 * np.maximum(distance, 1e-12) / radius
    value = (4 / radius**2 * distance
             * (np.pi / 2 * (struve(1, u) - y1(u)) - 1))
    return np.where(distance > 0, value, 2 / radius)


def binding(density_e, density_h, step):
    pair = np.correlate(density_e, density_h, 'full') * step**2
    distance = np.abs(np.arange(len(pair)) - (len(density_e) - 1)) * step

    def minus_binding(radius):
        attraction = COULOMB / DIELECTRIC * np.sum(
            pair * mean_coulomb(distance, radius))
        return C / (PAIR_MASS * radius**2) - attraction
    return -minimize_scalar(minus_binding, bounds=(4, 40), method='bounded',
                            options={'xatol': 1e-7}).fun


def exciton_binding(length, step=0.1):
    x = composition(cells(step, 30), length)
    densities = []
    for band in BANDS:
        psi = level_on(x, band, step, True)[1]
        densities.append(0.5 * np.concatenate((psi[::-1], psi))**2)
    return binding(*densities, step)


def gap(temperature):
    return 1519 - 0.5405 * temperature**2 / (temperature + 204)


def nonparabolic_level(length):
    """Electron level with mass proportional to energy above valence edge."""
    a, m0, b = BANDS[0]
    x = composition(cells(), length)
    energy = level_on(x, BANDS[0], STEP)
    for _ in range(60):
        mass = (m0 + b * x) * (1 + (energy - a * x)
                               / (gap(TEMPERATURE) + GAP_SLOPE * x))
        updated = ground_state(a * x, mass, STEP)
        if abs(updated - energy) < 1e-7:
            return updated
        energy = updated
    raise RuntimeError("nonparabolic iteration did not converge")


# Abrupt levels: grid solution against the matching condition.
start_levels = [abrupt_level(band) for band in BANDS]
for band, reference in zip(BANDS, start_levels):
    assert abs(level(0, band) - reference) < 0.05

# Main inversion, then another eigenvalue solver and another root finder.
length, bisections = invert(SHIFT)
other_length = brentq(lambda trial: sum(cosine_level(trial, band)
                      for band in BANDS) - sum(start_levels) - SHIFT, 0.5, 5)
assert abs(length - other_length) < 1e-3
mesh_change = invert(SHIFT, step=STEP / 2)[0] - length
box_change = invert(SHIFT, box=1.5 * BOX)[0] - length
assert abs(mesh_change) < 1e-3 and abs(box_change) < 1e-5

# The derivative identity against differences of eigenvalues.
slope_error = 0.0
for trial in (1.0, length, 3.0):
    for band in BANDS:
        delta = 0.01
        difference = (level(np.sqrt(trial**2 + delta), band)
                      - level(np.sqrt(trial**2 - delta), band)) / (2 * delta)
        slope_error = max(slope_error,
                          abs(energy_slope(trial, band) / difference - 1))
assert slope_error < 3e-3

# The quadratic law as an extrapolated limit of small lengths.
quadratic = [initial_slope(band) for band in BANDS]
for band, reference, slope in zip(BANDS, start_levels, quadratic):
    ratios = [(level(trial, band, step=0.005, box=15) - reference) / trial**2
              for trial in (0.1, 0.05)]
    assert abs((2 * ratios[1] - ratios[0]) / slope - 1) < 0.02

# Strict growth of both levels, and approach to the ceiling.
for band in BANDS:
    sequence = [level(trial, band) for trial in np.linspace(0.2, 8, 40)]
    assert np.all(np.diff(sequence) > 0)
ceiling = X0 * GAP_SLOPE - sum(start_levels)
wide_shift = sum(level(40, band, step=0.2, box=400)
                 for band in BANDS) - sum(start_levels)
assert 0.9 * ceiling < wide_shift < ceiling

# Error-function profile and recovered length against direct diffusion.
diffused = diffuse(length**2)
profile_error = np.max(np.abs(diffused - composition(cells(0.1), length)))
assert profile_error < 5e-4
diffused_shift = sum(level_on(diffused, band, 0.1)
                     for band in BANDS) - sum(start_levels)
assert abs(diffused_shift - SHIFT) < 0.15

# Coulomb average by quadrature, and the exact planar limit of the binding.
integral = quad(lambda r: 4 / 12**2 * r * np.exp(-2 * r / 12)
                / np.sqrt(r**2 + 3**2), 0, np.inf)[0]
assert abs(mean_coulomb(np.array(3.0), 12.0) / integral - 1) < 1e-7
rydberg = (COULOMB / DIELECTRIC)**2 * PAIR_MASS / (4 * C)
planar = binding(np.array([10.0]), np.array([10.0]), 0.1)
assert abs(planar / (4 * rydberg) - 1) < 1e-5

# Sizes of some effects left out of the main inversion. The variable
# diffusivity rises with x here; one that falls with x shifts Ld the other way.
binding_before, binding_after = exciton_binding(0), exciton_binding(length)
exciton_length = invert(SHIFT + binding_after - binding_before)[0]
nonparabolic_shift = nonparabolic_level(length) - nonparabolic_level(0)
parabolic_shift = level(length, BANDS[0]) - level(0, BANDS[0])
nonparabolic_change = nonparabolic_shift - parabolic_shift
nonparabolic_length = invert(SHIFT - nonparabolic_change)[0]
narrow = invert(SHIFT, width=WIDTH - MONOLAYER)[0]
broad = invert(SHIFT, width=WIDTH + MONOLAYER)[0]
offset_length = invert(SHIFT, bands=make_bands(0.60))[0]
thermal_error = gap(TEMPERATURE) - gap(TEMPERATURE + 5)
thermal_length = invert(SHIFT + thermal_error)[0]
variable_profile = diffuse(length**2, variable=True)
variable_shift = sum(level_on(variable_profile, band, 0.1)
                     for band in BANDS) - sum(start_levels)
variable_length = invert(variable_shift)[0]
final_levels = [level(length, band) for band in BANDS]
light_band = (BANDS[1][0], *LIGHT_HOLE_MASS)
splitting = level(length, light_band) - final_levels[1]
thermal_energy = const.k * TEMPERATURE / MEV
reading_large = 0.5 * (invert(SHIFT + 1)[0] - invert(SHIFT - 1)[0])
reading_small = 0.5 * (invert(6)[0] - invert(4)[0])
total_slope = sum(energy_slope(length, band) for band in BANDS)
predicted_error = 1 / (2 * length * total_slope)
assert abs(predicted_error / reading_large - 1) < 0.01
emission_before = gap(TEMPERATURE) + sum(start_levels) - binding_before
emission_after = emission_before + SHIFT
to_wavelength = const.h * const.c / MEV * 1e9


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("well width", WIDTH, "nm", 1)
show("barrier Al fraction", X0, "", 2)
show("measured blueshift (chosen)", SHIFT, "meV", 1)
print(f"anneal {ANNEAL_TIME:.0f} s; PL temperature {TEMPERATURE:.0f} K")
print(f"band slopes e, hh: {BANDS[0][0]:.1f}, {BANDS[1][0]:.1f} meV")
print(f"electron mass: {BANDS[0][1]:.3f} + {BANDS[0][2]:.3f} x")
print(f"heavy-hole mass: {BANDS[1][1]:.2f} + {BANDS[1][2]:.2f} x")
print(f"light-hole mass: {light_band[1]:.2f} + {light_band[2]:.2f} x")
print(f"pair mass {PAIR_MASS:.2f}; dielectric constant {DIELECTRIC:.1f}")
show("hbar^2/(2 m_e)", C, "meV nm^2")
print(f"levels before e, hh: {start_levels[0]:.2f}, "
      f"{start_levels[1]:.2f} meV")
print(f"levels after e, hh: {final_levels[0]:.2f}, "
      f"{final_levels[1]:.2f} meV")
show("blueshift ceiling", ceiling, "meV", 1)
print("Ld (nm), centre Al fraction, e (meV), hh (meV), blueshift (meV)")
for trial in (0.5, 1.0, 2.0, 3.0, 4.0):
    energies = [level(trial, band) for band in BANDS]
    centre = float(composition(0.0, trial))
    print(f"  {trial:.1f}  {centre:.4f}  {energies[0]:.2f}  "
          f"{energies[1]:.2f}  {sum(energies) - sum(start_levels):.2f}")
show("recovered Ld", length, "nm", 4)
show("Ld by cosine basis and Brent", other_length, "nm", 4)
print(f"bisections after bracketing: {bisections}")
print(f"diffusivity: {length**2 * 1e-14 / ANNEAL_TIME:.3e} cm^2/s")
show("centre Al fraction at this Ld", float(composition(0.0, length)), "", 4)
print(f"Ld change, half mesh: {mesh_change:.1e} nm")
print(f"Ld change, 1.5 times box: {box_change:.1e} nm")
print(f"mesh {STEP:.2f} nm; half-box {BOX:.0f} nm")
print(f"largest relative error of slope identity: {slope_error:.1e}")
print(f"largest Al-fraction error of erf profile: {profile_error:.1e}")
show("blueshift of directly diffused well", diffused_shift, "meV", 2)
print(f"initial slopes e, hh: {quadratic[0]:.2f}, "
      f"{quadratic[1]:.2f} meV/nm^2")
show("Ld from quadratic law", np.sqrt(SHIFT / sum(quadratic)), "nm")
show("slope dS/d(Ld^2) at solution", total_slope, "meV/nm^2")
show("Ld error per 1 meV at 40 meV", reading_large, "nm", 4)
show("Ld error per 1 meV at 5 meV", reading_small, "nm", 4)
print(f"exciton binding before, after: {binding_before:.2f}, "
      f"{binding_after:.2f} meV")
show("Ld change, exciton binding", exciton_length - length, "nm", 4)
show("blueshift change, nonparabolicity", nonparabolic_change, "meV", 2)
show("Ld change, nonparabolicity", nonparabolic_length - length, "nm", 4)
print(f"Ld change, well -/+ {MONOLAYER:.3f} nm: {narrow - length:.4f}, "
      f"{broad - length:.4f} nm")
show("Ld change, offset 0.65 to 0.60", offset_length - length, "nm", 4)
show("gap error for 5 K mismatch", thermal_error, "meV", 2)
show("Ld change, 5 K mismatch", thermal_length - length, "nm", 4)
show("apparent Ld change, D/D0 = 0.5 to 1.5", variable_length - length,
     "nm", 4)
show("light-heavy hole splitting after", splitting, "meV", 2)
show("thermal energy", thermal_energy, "meV", 2)
show("light-hole Boltzmann factor", np.exp(-splitting / thermal_energy), "")
print(f"emission before: {emission_before:.1f} meV = "
      f"{to_wavelength / emission_before:.1f} nm")
print(f"emission after: {emission_after:.1f} meV = "
      f"{to_wavelength / emission_after:.1f} nm")
print("every check passed")
```

Running it gives:

```
well width: 8.0 nm
barrier Al fraction: 0.30
measured blueshift (chosen): 40.0 meV
anneal 60 s; PL temperature 77 K
band slopes e, hh: 812.5, 437.5 meV
electron mass: 0.067 + 0.083 x
heavy-hole mass: 0.35 + 0.40 x
light-hole mass: 0.09 + 0.06 x
pair mass 0.05; dielectric constant 12.9
hbar^2/(2 m_e): 38.100 meV nm^2
levels before e, hh: 41.63, 10.49 meV
levels after e, hh: 67.67, 24.45 meV
blueshift ceiling: 322.9 meV
Ld (nm), centre Al fraction, e (meV), hh (meV), blueshift (meV)
  0.5  0.0000  45.70  12.43  6.01
  1.0  0.0014  56.34  17.89  22.12
  2.0  0.0472  89.36  37.99  75.24
  3.0  0.1037  120.04  57.52  125.44
  4.0  0.1439  142.40  71.54  161.82
recovered Ld: 1.3728 nm
Ld by cosine basis and Brent: 1.3728 nm
bisections after bracketing: 24
diffusivity: 3.141e-16 cm^2/s
centre Al fraction at this Ld: 0.0118
Ld change, half mesh: -2.3e-05 nm
Ld change, 1.5 times box: 0.0e+00 nm
mesh 0.05 nm; half-box 40 nm
largest relative error of slope identity: 2.5e-05
largest Al-fraction error of erf profile: 8.1e-06
blueshift of directly diffused well: 39.99 meV
initial slopes e, hh: 19.88, 10.10 meV/nm^2
Ld from quadratic law: 1.155 nm
slope dS/d(Ld^2) at solution: 19.325 meV/nm^2
Ld error per 1 meV at 40 meV: 0.0188 nm
Ld error per 1 meV at 5 meV: 0.0487 nm
exciton binding before, after: 9.11, 9.30 meV
Ld change, exciton binding: 0.0035 nm
blueshift change, nonparabolicity: -0.34 meV
Ld change, nonparabolicity: 0.0064 nm
Ld change, well -/+ 0.283 nm: -0.0469, 0.0475 nm
Ld change, offset 0.65 to 0.60: 0.0066 nm
gap error for 5 K mismatch: 1.30 meV
Ld change, 5 K mismatch: 0.0244 nm
apparent Ld change, D/D0 = 0.5 to 1.5: -0.0990 nm
light-heavy hole splitting after: 17.91 meV
thermal energy: 6.64 meV
light-hole Boltzmann factor: 0.067
emission before: 1550.6 meV = 799.6 nm
emission after: 1590.6 meV = 779.5 nm
every check passed
```
